# The Silicon Interface Mode of a Soft HfO2 Phonon

## Problem

An HfO2 gate oxide fills the half-space $z<0$ and silicon fills $z>0$. The oxide has a soft polar phonon of transverse energy $E_T=12.4$ meV. Its relative permittivity is $e_0=22$ at energies well below this phonon, and $e_i=6.58$ above it but still below the next polar phonon. Silicon is described by the constant relative permittivity $e_s=11.7$.

Electrons moving in the silicon close to the interface are scattered by the electric field of the oxide phonon.

(a) At what energy does the soft phonon produce an oscillating field in the silicon?

(b) How does this energy change if the oxide is only 4 nm thick and is backed by a metal gate, for an in-plane wave number $q=0.5$ nm$^{-1}$?

(c) What is the thermal occupation of the mode in (a) at 300 K?

Take the oxide as isotropic and undamped and the interface as sharp, with no SiO2 layer between the two materials. Neglect screening by the channel electrons.

## A tempting solution

A polar phonon acts on distant electrons through its macroscopic electric field. In a bulk crystal the long-wavelength transverse phonon has no such field in the electrostatic limit, whereas the longitudinal phonon has one. It therefore seems that the required energy is that of the longitudinal phonon, which follows from the two permittivities by the Lyddane–Sachs–Teller relation:

$$E_L=E_T\sqrt{\frac{e_0}{e_i}}=12.4\ \text{meV}\times\sqrt{\frac{22}{6.58}}=22.67\ \text{meV}.$$

The relation is correct for this oscillator model, and so is the arithmetic. The answer to (a) is nevertheless wrong. The silicon permittivity has not entered, although the field is supposed to reach into the silicon. To see what this omission does, we need the permittivity of the oxide as a function of energy.

## The permittivity of the oxide

Let $\mathbf u$ be the relative displacement of the positive and negative ions, $M$ the effective mass, $Z$ the effective charge and $N$ the number of oscillators per volume. The macroscopic field is called $\mathbf F$, since $E=\hbar\omega$ denotes energy. The equation of motion and the polarization are

$$M\ddot{\mathbf u}=-M\omega_T^2\mathbf u+Z\mathbf F,\qquad
\mathbf P=NZ\mathbf u+\varepsilon_v(e_i-1)\mathbf F,$$

where $\varepsilon_v$ is the vacuum permittivity. The last term contains everything that follows the field without delay: the electrons and the higher polar phonons. For a time dependence $e^{-i\omega t}$ the first equation gives

$$\mathbf u=\frac{Z\mathbf F}{M(\omega_T^2-\omega^2)}.$$

Inserting this into $\mathbf D=\varepsilon_v\mathbf F+\mathbf P=\varepsilon_v\epsilon\,\mathbf F$, we find

$$\epsilon=e_i+\frac{NZ^2}{\varepsilon_vM}\,\frac{1}{\omega_T^2-\omega^2}.$$

At $\omega=0$ this must equal $e_0$, which fixes the unknown constant: $NZ^2/(\varepsilon_vM)=(e_0-e_i)\omega_T^2$. In terms of energies,

$$\epsilon(E)=e_i+\frac{(e_0-e_i)E_T^2}{E_T^2-E^2}
=\frac{e_0E_T^2-e_iE^2}{E_T^2-E^2}
=e_i\,\frac{E_L^2-E^2}{E_T^2-E^2}.$$

The second form puts both terms over one denominator, where $e_iE_T^2$ cancels. The third uses $E_L^2=E_T^2e_0/e_i$. It shows that $\epsilon$ vanishes at $E_L$ and is negative between $E_T$ and $E_L$.

## Where the tempting solution fails

The condition $\epsilon(E_L)=0$ is indeed that of a bulk longitudinal wave. Without free charge $\nabla\cdot\mathbf D=0$, so $\mathbf D$ has no component along the wave vector. In a longitudinal wave $\mathbf F$, and with it $\mathbf D=\varepsilon_v\epsilon\mathbf F$, points along the wave vector. Hence $\mathbf D=0$, and a nonzero $\mathbf F$ requires $\epsilon=0$.

Now place silicon next to the oxide. At $E=E_L$ the displacement field $\mathbf D$ vanishes throughout the oxide, whatever $\mathbf F$ is there. The normal component $D_z$ is continuous at the interface, so it also vanishes on the silicon side. In silicon the potential obeys Laplace's equation. For a wave along $x$ with wave number $q>0$, the solution that remains bounded is

$$\phi=A\,e^{iqx-qz}\qquad(z>0).$$

At the interface it has

$$D_z=-\varepsilon_ve_s\frac{\partial\phi}{\partial z}=\varepsilon_ve_sqA\,e^{iqx}.$$

Setting this to zero gives $A=0$. **The bulk longitudinal modes have a field in the oxide, but none in the silicon.** The fault lies in the step from "has a macroscopic field" to "has a field in the channel".

## Solution of (a)

### The interface condition

We look for a mode with $A\neq0$. Where $\epsilon$ is finite and nonzero, $\nabla\cdot(\epsilon\nabla\phi)=0$ reduces to $\nabla^2\phi=0$ inside the oxide as well. With $\phi=f(z)e^{iqx}$ this means $f''=q^2f$, and the solution that is bounded for $z\to-\infty$ is proportional to $e^{qz}$. The tangential field $-\partial\phi/\partial x=-iq\phi$ must be continuous, so the amplitude is the same on both sides:

$$f(z)=A\,e^{-q|z|}.$$

The slope of $f$ is $-qA$ just above the interface and $+qA$ just below it. Continuity of $D_z=-\varepsilon_v\epsilon\,\partial\phi/\partial z$ therefore requires

$$\underbrace{e_sqA}_{\text{silicon}}=\underbrace{-\epsilon(E)\,qA}_{\text{oxide}}
\qquad\Longrightarrow\qquad \epsilon(E)+e_s=0.$$

The opposite slopes are the origin of the plus sign. Since $e_s$ is positive, the oxide permittivity must be negative, which places the mode between $E_T$ and $E_L$. The wave number has cancelled: in this geometry the energy does not depend on $q$.

### The energy

Insert the oscillator permittivity and move the constants to the right:

$$\frac{(e_0-e_i)E_T^2}{E_T^2-E^2}=-(e_i+e_s).$$

Multiplying by $E_T^2-E^2$ and absorbing the minus sign gives

$$(e_0-e_i)E_T^2=(e_i+e_s)(E^2-E_T^2).$$

Adding $(e_i+e_s)E_T^2$ to both sides cancels $e_i$ on the left:

$$(e_0+e_s)E_T^2=(e_i+e_s)E^2.$$

The positive root is the interface energy

$$\boxed{E_I=E_T\sqrt{\frac{e_0+e_s}{e_i+e_s}}}$$

The numbers are

$$E_I=12.4\ \text{meV}\times\sqrt{\frac{33.70}{18.28}}
=12.4\ \text{meV}\times\sqrt{1.8435}
=12.4\ \text{meV}\times1.3578=16.84\ \text{meV}.$$

This is about 17 meV, or 135.8 cm$^{-1}$. To check the sign, put the result back into the permittivity, using $E_I^2/E_T^2=1.8435$:

$$\epsilon(E_I)=6.58+\frac{22-6.58}{1-1.8435}=6.58-18.28=-11.70,$$

as the interface condition demands.

### Why silicon lowers the energy

The ionic polarization is $\mathbf P_{\rm ion}=NZ\mathbf u$, and in the oxide $\mathbf D=\varepsilon_ve_i\mathbf F+\mathbf P_{\rm ion}$. In the interface mode $\epsilon=-e_s$, so also $\mathbf D=-\varepsilon_ve_s\mathbf F$. Equating the two expressions gives

$$\mathbf F=-\frac{\mathbf P_{\rm ion}}{\varepsilon_v(e_i+e_s)}.$$

The field opposes the ionic polarization and so adds to the restoring force. This raises the energy above $E_T$. In a bulk longitudinal mode $\mathbf D=0$, and the same calculation gives the denominator $\varepsilon_ve_i$. For equal ionic polarization the opposing field is thus weaker in the interface mode. A part of this reduction would remain with vacuum, $e_s=1$, in place of silicon, because the field of the interface mode extends outside the oxide. The polarization of the silicon raises $e_s$ from 1 to 11.7 and weakens the opposing field further. The energy rises less, to 16.84 meV instead of 22.67 meV.

The limits agree with this picture. If $e_s\to0$, the formula returns $E_L$. If $e_s\to\infty$, the opposing field disappears and $E_I\to E_T$.

## Solution of (b): a thin oxide with a metal gate

Let an ideal metal occupy $z<-t$, so that the potential vanishes at $z=-t$. The silicon side is unchanged. In the oxide the solution of $f''=q^2f$ that is zero at the gate and equals $A$ at the interface is

$$f(z)=A\,\frac{\sinh[q(z+t)]}{\sinh(qt)},\qquad f'(0^-)=qA\coth(qt).$$

Continuity of $D_z$ now reads $e_sqA=-\epsilon\,qA\coth(qt)$, or

$$\epsilon(E)=-e_s\tanh(qt).$$

This is the earlier condition with $e_s$ replaced by $e_s\tanh(qt)$. The algebra is the same and gives

$$E(q)=E_T\sqrt{\frac{e_0+e_s\tanh(qt)}{e_i+e_s\tanh(qt)}}.$$

For $q=0.5$ nm$^{-1}$ and $t=4$ nm we have $qt=2.0$ and $\tanh(qt)=0.9640$. Then

$$E=12.4\ \text{meV}\times\sqrt{\frac{22+0.9640\times11.7}{6.58+0.9640\times11.7}}=16.93\ \text{meV}.$$

The gate raises the energy by about 0.09 meV relative to the thick oxide. The thick-oxide formula is therefore adequate at this wave number, though not for all scattering events in this film. An electron of kinetic energy $kT$ at 300 K with in-plane mass $0.19\,m_e$ absorbs phonons with $q$ from about 0.1 to 0.8 nm$^{-1}$, and the formula gives 17.52 meV at $q=0.25$ nm$^{-1}$ and about 19.2 meV near $q=0.1$ nm$^{-1}$. For large $qt$ the difference dies out quickly, because $\tanh(qt)\simeq1-2e^{-2qt}$.

For small $qt$ the thick-oxide formula fails. At $qt=0.2$ the energy is 20.51 meV, and for $qt\to0$ it tends to $E_L$. The reason can be read from the potential. It must fall from $A$ to zero across the oxide, so the normal field there has magnitude of about $A/t$. In the silicon it is only $qA$. Continuity of $D_z$ then forces $\epsilon\simeq-e_sqt$, which is close to the bulk longitudinal condition $\epsilon=0$. The tempting answer is thus the limiting energy of a gated oxide much thinner than $1/q$, but not the energy for the thick oxide in (a). In this limit the field in the silicon is smaller than that in the oxide by the factor $qt$, so the mode approaches $E_L$ only as its field in the silicon fades, in agreement with the earlier statement about longitudinal modes.

## Solution of (c): thermal occupation

The levels of a harmonic mode lie at $nE_I$ above its ground state. With $x=E_I/kT$, the sum of the Boltzmann factors is

$$S=\sum_{n=0}^{\infty}e^{-nx}=\frac{1}{1-e^{-x}}.$$

The mean occupation follows by differentiation, since each derivative with respect to $x$ brings down a factor $-n$:

$$\bar n=-\frac{1}{S}\frac{dS}{dx}=\frac{e^{-x}}{1-e^{-x}}=\frac{1}{e^{x}-1}.$$

At 300 K, $kT=25.85$ meV, and

$$\bar n=\frac{1}{e^{16.84/25.85}-1}=1.09.$$

The squared matrix element for absorbing a phonon is proportional to $\bar n$, and that for emitting one to $\bar n+1$. Their ratio here is about 1.09 to 2.09, so both processes matter at room temperature. Emission has a further condition: an electron that stays in the same subband must have a kinetic energy of at least $E_I$. In a nondegenerate two-dimensional electron gas the fraction that meets it is $e^{-E_I/kT}=0.52$. In a strongly inverted channel the final state must also be empty. For two valleys of mass $0.19\,m_e$ at $10^{13}$ electrons per cm$^2$, weighting with the probability of an empty final state lowers this fraction to about 0.26.

## A check through the field energy

The result can also be reached through the field energy. Multiply $\nabla\cdot(\epsilon\nabla\phi)=0$ by $\phi^*$ and integrate by parts over both materials. The outer boundary terms vanish because the potential is zero there, and the terms at the interface cancel because $D_z$ is continuous. With

$$W_{\rm ox}=\int_{\rm oxide}|\nabla\phi|^2\,dz,\qquad W_s=\int_{\rm silicon}|\nabla\phi|^2\,dz,$$

the result is $\epsilon(E)W_{\rm ox}+e_sW_s=0$. Inserting $\epsilon(E)$ and solving for $E^2$ as before, we obtain

$$E^2=E_T^2\left[1+(e_0-e_i)\lambda\right],\qquad
\lambda=\frac{W_{\rm ox}}{e_iW_{\rm ox}+e_sW_s}.$$

The energy is governed by how the squared field is shared between the materials. If it lies entirely in the oxide, $\lambda=1/e_i$ and $E=E_L$. For $f=Ae^{-q|z|}$ the two integrals are equal, so $\lambda=1/(e_i+e_s)$, which reproduces the boxed formula.

This relation alone does not fix $E$, because an arbitrary trial potential gives some other value of $\lambda$. The mode is the potential for which $\lambda$ is stationary. Since $\epsilon=e_i-1/\lambda$, the condition $\delta\lambda=0$ reads $\epsilon\,\delta W_{\rm ox}+e_s\,\delta W_s=0$, which is the field equation with its interface condition in variational form. Expanding the potential in small finite elements, without prescribing its shape, turns this condition into a matrix eigenvalue problem for $\lambda$. This was done for $qt=12$, 2 and 0.2. In each case one eigenvalue, and no other, gave an energy strictly between $E_T$ and $E_L$. For the thickest oxide it gave 16.8367 meV, against 16.8364 meV from the thick-oxide formula. For the two thinner oxides it agreed with the formula of part (b) to the digits printed in the numerical output.

## How far the result can be trusted

**Retardation.** The calculation used electrostatics. In the full Maxwell equations the mode has a magnetic field along $y$, continuous at the interface, that decays as $e^{-k_sz}$ in silicon and as $e^{k_{\rm ox}z}$ in the oxide. The wave equation gives

$$k_s^2=q^2-e_s\left(\frac{E}{\hbar c}\right)^2,\qquad
k_{\rm ox}^2=q^2-\epsilon(E)\left(\frac{E}{\hbar c}\right)^2.$$

The tangential electric field is proportional to $(1/\epsilon)\,\partial H_y/\partial z$, with $e_s$ in place of $\epsilon$ in silicon. Its continuity requires $-k_s/e_s=k_{\rm ox}/\epsilon$, or equivalently

$$\frac{e_s}{k_s}+\frac{\epsilon(E)}{k_{\rm ox}}=0.$$

If $q\gg E/\hbar c$, both decay constants approach $q$ and the electrostatic condition returns. For the thick oxide at $q=0.5$ nm$^{-1}$, solving the full condition changes the energy by only $-8\times10^{-7}$ meV. Electrostatics would fail at wave numbers comparable with those of light of the same energy.

**The upper polar phonon.** The value $e_i=6.58$ assumes that the next polar phonon follows the field instantaneously. To estimate the error, give that phonon a transverse energy $E_u=50$ meV and let the permittivity above it be $e_h=5$. These are round model values, not data for HfO2. The constant $e_i$ is then replaced by

$$b(E)=e_h+(e_i-e_h)\frac{E_u^2}{E_u^2-E^2}.$$

This equals $e_i$ at $E=0$ and is larger at the interface energy. A larger value in the denominator of $E^2=E_T^2[1+(e_0-e_i)/(b+e_s)]$ lowers the energy. The result is 16.79 meV, a shift of about $-0.04$ meV from the single-phonon value. The shift grows as the upper phonon comes closer: it is $-0.14$ meV for $E_u=30$ meV. The upper phonon also has an interface mode of its own, at 52.4 meV for $E_u=50$ meV.

**The silicon permittivity.** With $e_s=12$ in place of 11.7, the energy becomes 16.77 meV. An increase of $e_s$ by 2.6% thus lowers the energy by only about 0.4%. The larger numerator raises the energy and the larger denominator lowers it, so the two effects partly cancel.

Each of these changes is below 0.15 meV, so within the stated model "about 17 meV" is secure, while the second decimal of 16.84 meV has no physical weight. The oxide parameters matter more: $e_0=20$ or 25 in place of 22 gives 16.33 or 17.57 meV. A single oscillator carrying all of $e_0-e_i$ is also a simplification, since monoclinic HfO2 has 15 infrared-active optical modes. If half of the strength is moved to an oscillator at 32 meV, the model gives two interface modes, at 14.0 and 38.5 meV. These estimates do not cover what the problem excluded: an SiO2 layer at the interface, damping, anisotropy of the oxide, and screening by the channel electrons. An SiO2 layer would add a second interface, and mobile electrons would make the silicon response depend on energy and wave number. In either case the condition $\epsilon(E)+e_s=0$ with a constant $e_s$ would have to be replaced, and the changes are not small. A 1 nm layer of permittivity 3.9 raises the energy to 18.6 meV at $q=0.5$ nm$^{-1}$. At the same $q$ a long-wavelength estimate puts the plasmon energy of $10^{12}$ channel electrons per cm$^2$ near 45 meV, above $E_I$, so in an inverted channel the electrons and the phonon must be treated together.

## Calculated quantities

```
Transverse energy E_T: 12.4 meV
Oxide permittivity below the mode e_0: 22.00 (relative)
Oxide permittivity above the mode e_i: 6.58 (relative)
Silicon permittivity e_s: 11.7 (relative)
Sum e_0 + e_s: 33.70 (relative)
Sum e_i + e_s: 18.28 (relative)
Ratio of the sums: 1.8435 (no unit)
Square root of the ratio: 1.3578 (no unit)
Interface energy E_I: 16.84 meV
Interface energy E_I converted: 135.8 cm^-1
Interface energy by root finding: 16.8364 meV
Interface energy by finite elements: 16.8367 meV
Oxide permittivity at E_I: -11.70 (relative)
Bulk longitudinal energy E_L: 22.67 meV
Wave number q: 0.5 nm^-1
Oxide thickness t: 4.0 nm
Product qt: 2.0 (no unit)
tanh(qt): 0.9640 (no unit)
Gated film, formula: 16.9269 meV
Gated film, finite elements: 16.9269 meV
Gated film at qt = 0.2, formula: 20.5057 meV
Gated film at qt = 0.2, finite elements: 20.5057 meV
Shift by retardation: -8.4e-07 meV
Model upper transverse energy: 50.0 meV
Model high-frequency permittivity: 5.0 (relative)
Interface energy with upper mode responding: 16.79 meV
Shift by upper mode: -0.042 meV
Changed silicon permittivity: 12.0 (relative)
Interface energy with changed silicon value: 16.77 meV
Temperature: 300 K
Thermal energy kT: 25.85 meV
Thermal occupation at E_I: 1.089 (no unit)
```
